# Appendix: Total momentum and the energy–momentum relation of the Fröhlich polaron

## Model and result

One electron of band mass $m$, position $\mathbf r$ and momentum $\mathbf p$ moves in a periodic box of volume $\Omega$. It couples to longitudinal optical phonons of constant frequency $\omega$:

$$H=\frac{\mathbf p^2}{2m}+\hbar\omega\sum_{\mathbf q}a^\dagger_{\mathbf q}a_{\mathbf q}+\sum_{\mathbf q}v_q\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right),$$

$$v_q^2=\frac{C}{\Omega q^2}e^{-\lambda^2q^2},\qquad C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

The phases of the coupling are absorbed in $a_{\mathbf q}$, so $v_q=v_{-q}>0$. The mode $\mathbf q=0$ and the zero-point energy are left out. SI units are used, and $\varepsilon_s$ and $\varepsilon_\infty$ are the static and high-frequency relative permittivities. The length $\lambda>0$ regularises short wavelengths, and the limit $\lambda\to0$ is taken at the end.

Write $H_{ph}=\hbar\omega\sum a^\dagger_{\mathbf q}a_{\mathbf q}$ and $\mathbf P_{ph}=\sum\hbar\mathbf q\,a^\dagger_{\mathbf q}a_{\mathbf q}$. At total momentum $\mathbf P$ the Hamiltonian is equivalent to the pure phonon operator

$$H(\mathbf P)=\frac{(\mathbf P-\mathbf P_{ph})^2}{2m}+H_{ph}+V,\qquad V=\sum_{\mathbf q}v_q(a_{\mathbf q}+a^\dagger_{\mathbf q}).\tag{1}$$

Let $E(\mathbf P)$ be the lowest point of its spectrum, and define the polaron mass by $1/m^*=\lim_{P\to0}2[E(\mathbf P)-E(0)]/P^2$. Then

$$E(\mathbf P)-\frac{P^2}{2m}\ \text{is concave},\qquad m^*\ge m,\tag{2}$$

$$E(0)\le E(\mathbf P)\le\min\left(E(0)+\frac{P^2}{2m},\;E(0)+\hbar\omega\right).\tag{3}$$

## Route 1: unitary transformation and operator inequalities

Keep a finite set $K$ of modes, closed under $\mathbf q\to-\mathbf q$. The set is later enlarged to all modes and the box to infinite volume.

**Elimination of the electron.** Let $U=\exp(-i\mathbf r\cdot\sum\mathbf q\,a^\dagger_{\mathbf q}a_{\mathbf q})$. Differentiating $U$ with respect to $\mathbf r$, and using $a f(a^\dagger a)=f(a^\dagger a+1)a$, one finds

$$U^\dagger\mathbf pU=\mathbf p-\mathbf P_{ph},\qquad U^\dagger a_{\mathbf q}U=a_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}.$$

The phase factors in the interaction cancel. The total momentum $\mathbf p+\mathbf P_{ph}$ becomes $\mathbf p$, which commutes with $U^\dagger HU$. Replacing $\mathbf p$ by its eigenvalue $\mathbf P$ gives (1). The operator (1) is then defined for every real vector $\mathbf P$.

Completing the square gives

$$H_{ph}+V=\hbar\omega\sum_{\mathbf q}\left(a^\dagger_{\mathbf q}+\frac{v_q}{\hbar\omega}\right)\left(a_{\mathbf q}+\frac{v_q}{\hbar\omega}\right)-\sum_{\mathbf q}\frac{v_q^2}{\hbar\omega}.$$

These are finitely many displaced oscillators with discrete levels of finite degeneracy. Adding the non-negative kinetic term preserves this property, so $H(\mathbf P)$ has a ground state.

**Concavity.** Expanding the square,

$$H(\mathbf P)-\frac{P^2}{2m}=H(0)-\frac{\mathbf P\cdot\mathbf P_{ph}}{m}.$$

In a fixed normalised state the expectation value of the right side is an affine function of $\mathbf P$. The infimum over states of affine functions is concave, so $f(\mathbf P)=E(\mathbf P)-P^2/2m$ is concave.

Exchanging $a_{\mathbf q}$ and $a_{-\mathbf q}$ maps $H(\mathbf P)$ to $H(-\mathbf P)$, so $f$ is even. Hence $f(0)\ge\frac12f(\mathbf P)+\frac12f(-\mathbf P)=f(\mathbf P)$, which is

$$E(\mathbf P)\le E(0)+\frac{P^2}{2m}.$$

Dividing by $P^2/2$ and letting $P\to0$ gives $1/m^*\le1/m$.

**Lower bound.** For each pair $\pm\mathbf q$ introduce the bosons

$$b_1=\frac{a_{\mathbf q}+a_{-\mathbf q}}{\sqrt2},\qquad b_2=\frac{i(a_{\mathbf q}-a_{-\mathbf q})}{\sqrt2},$$

with real coordinates $X_j=(b_j+b_j^\dagger)/\sqrt2$. The coupling of the pair is $2v_qX_1$. Thus $H_{ph}+V$ is a set of oscillators in the $X_j$ whose centres are shifted by real amounts. By Mehler's formula, $e^{-\tau(H_{ph}+V)}$ has a positive kernel in these coordinates, where $\tau>0$ is an inverse energy.

A phonon translation by $\mathbf y$ multiplies $a_{\pm\mathbf q}$ by $e^{\pm i\theta}$, with $\theta=\mathbf q\cdot\mathbf y$ up to a convention of sign. In terms of the new bosons,

$$b_1\to b_1\cos\theta+b_2\sin\theta,\qquad b_2\to b_2\cos\theta-b_1\sin\theta.$$

The operator $R_{\mathbf y}=e^{-i\mathbf y\cdot\mathbf P_{ph}/\hbar}$ therefore only rotates the real coordinates, and $|R_{\mathbf y}\psi|=R_{\mathbf y}|\psi|$ for any wave function $\psi(X)$. The Gaussian Fourier integral gives

$$e^{-\tau(\mathbf P-\mathbf P_{ph})^2/2m}=\int d^3y\left(\frac{m}{2\pi\hbar^2\tau}\right)^{3/2}e^{-my^2/2\hbar^2\tau}\,e^{i\mathbf y\cdot\mathbf P/\hbar}R_{\mathbf y}.$$

Taking absolute values removes the phase that contains $\mathbf P$. Together with the positive kernel and the Trotter product formula this yields

$$\left|e^{-\tau H(\mathbf P)}\psi\right|\le e^{-\tau H(0)}|\psi|.$$

Take $\psi$ to be the normalised ground state of $H(\mathbf P)$ and form the scalar product with $|\psi|$. The result is $e^{-\tau E(\mathbf P)}\le e^{-\tau E(0)}$, hence $E(\mathbf P)\ge E(0)$.

**Phonon ceiling.** Let $\Phi$ be the normalised ground state of $H(0)$, and let $\mathbf P=\hbar\mathbf k$ with $\mathbf k$ in $K$. Moving the ladder operators through (1) gives

$$H(\mathbf P)a^\dagger_{\mathbf k}=a^\dagger_{\mathbf k}\left[H(\mathbf P-\hbar\mathbf k)+\hbar\omega\right]+v_k,\tag{4}$$

$$H(-\hbar\mathbf k)a_{\mathbf k}=a_{\mathbf k}\left[H(0)-\hbar\omega\right]-v_k.\tag{5}$$

Apply (5) to $\Phi$. Since $E(-\hbar\mathbf k)\ge E(0)$, the operator $H(-\hbar\mathbf k)+\hbar\omega-E(0)$ is at least $\hbar\omega$ and can be inverted:

$$a_{\mathbf k}\Phi=-v_k\left[H(-\hbar\mathbf k)+\hbar\omega-E(0)\right]^{-1}\Phi.$$

Use $a^\dagger_{\mathbf k}\Phi$ as a trial state for $H(\hbar\mathbf k)$. Its squared norm is $1+n_k$ with $n_k=\langle\Phi|a^\dagger_{\mathbf k}a_{\mathbf k}|\Phi\rangle$. Equation (4) then gives

$$E(\hbar\mathbf k)\le E(0)+\hbar\omega-\frac{v_k^2}{1+n_k}\left\langle\Phi\left|\left[H(-\hbar\mathbf k)+\hbar\omega-E(0)\right]^{-1}\right|\Phi\right\rangle.$$

The last term lowers the bound, so $E(\hbar\mathbf k)<E(0)+\hbar\omega$.

**Limits.** Enlarge $K$ to all modes and double the box edges repeatedly, so that the momentum grids are nested and become dense. Concavity and the non-strict bounds survive pointwise limits. A finite concave function on all of space is continuous, so the phonon ceiling extends from the dense grid to every $\mathbf P$. Letting $\lambda\to0$ completes (2) and (3).

## Route 2: momentum sectors and a positive expansion

**Momentum sectors.** Use products of electron plane waves and phonon number states. At total momentum $\mathbf P$ the phonon numbers $n_{\mathbf q}$ fix the electron momentum as $\mathbf P-\sum\hbar\mathbf q\,n_{\mathbf q}$. The diagonal elements of $H$ are therefore

$$\frac{1}{2m}\left(\mathbf P-\sum_{\mathbf q}\hbar\mathbf q\,n_{\mathbf q}\right)^2+\hbar\omega\sum_{\mathbf q}n_{\mathbf q}.$$

Absorbing a phonon $\mathbf q$ raises the electron momentum by $\hbar\mathbf q$ and has matrix element $v_q\sqrt{n_{\mathbf q}}$. Emission is the adjoint process. These are the matrix elements of (1) between phonon number states, obtained without a unitary transformation.

Now let $\Omega\to\infty$ at fixed $\lambda$. Mode sums of $v_q^2$ become integrals with density $w(k)=Ce^{-\lambda^2k^2}/[(2\pi)^3k^2]$.

**Expansion in phonon lines.** Define $Z_\beta(\mathbf P)=\langle0|e^{-\beta H(\mathbf P)}|0\rangle$, with $|0\rangle$ the phonon vacuum and $\beta>0$ an inverse energy. Expand in $V$. Each phonon emitted at $t_j$ is absorbed at $t_j'>t_j$, so vertices come in pairs and their minus signs cancel:

$$Z_\beta(\mathbf P)=\sum_{n=0}^\infty\frac1{n!}\int\prod_{j=1}^n dt_j\,dt_j'\,d^3k_j\,w(k_j)e^{-\hbar\omega(t_j'-t_j)}\exp\left[-\int_0^\beta\frac{dt}{2m}\left(\mathbf P-\hbar\sum_j\mathbf k_j\chi_j(t)\right)^2\right].$$

Here $0<t_j<t_j'<\beta$, and $\chi_j(t)$ is 1 between $t_j$ and $t_j'$ and 0 elsewhere. The term of order $n$ is at most $(\beta^2W/2)^n/n!$ with $W=\int d^3k\,w(k)$. This integral is finite for $\lambda>0$, so the series converges.

**Mixture of Gaussians.** Insert

$$\frac{e^{-\lambda^2k^2}}{k^2}=\int_{\lambda^2}^\infty du\,e^{-uk^2}$$

for every line. At fixed times and fixed $u_j$, the exponent is minus a non-negative quadratic form in $\mathbf P$ and all $\mathbf k_j$, apart from the phonon energy term. Integrating over the $\mathbf k_j$ gives a positive constant times the exponential of minus the minimum of that form over the $\mathbf k_j$. The minimum is $\kappa P^2/2m$, because the three Cartesian components separate and are alike. It is not negative, and the choice $\mathbf k_j=0$ shows that it is at most $\beta P^2/2m$. Therefore

$$Z_\beta(\mathbf P)=\int_{[0,\beta]}d\mu_\beta(\kappa)\,e^{-\kappa P^2/2m},\tag{6}$$

with a positive measure $\mu_\beta$ independent of $\mathbf P$. For one line of duration $d$, for example,

$$\kappa=\beta-\frac{\epsilon d^2}{u+\epsilon d},\qquad\epsilon=\frac{\hbar^2}{2m}.$$

**The vacuum reaches the lowest energy.** As $\beta\to\infty$, $-\beta^{-1}\ln Z_\beta(\mathbf P)$ tends to the lowest energy $E_0$ contained in the vacuum state. To see that $E_0=E(\mathbf P)$, replace $a_{\mathbf q}$ by $-a_{\mathbf q}$. This changes neither the vacuum nor the spectrum. All terms in the expansion of $e^{-\beta H(\mathbf P)}$ now have non-negative kernels in the phonon momenta.

For $\delta>0$ the state $\varphi=e^{-\delta H(\mathbf P)}|0\rangle$ has positive amplitudes for every number of phonons, because direct emission contributes a positive term. If $|g|\le c\varphi$ for a constant $c$, then

$$\langle g|e^{-\beta H(\mathbf P)}|g\rangle\le c^2\langle\varphi|e^{-\beta H(\mathbf P)}|\varphi\rangle=c^2Z_{\beta+2\delta}(\mathbf P).$$

Such a state $g$ has no spectral weight below $E_0$. These states are dense, so the spectrum has no part below $E_0$.

**Concavity and mass.** Put $s=P^2/2m$. By Hölder's inequality, $\ln\int d\mu_\beta\,e^{-\kappa s}$ is convex in $s$. Its derivative is minus a mean value of $\kappa$ and lies between $-\beta$ and 0. Divide by $-\beta$ and let $\beta\to\infty$. Written as $E=\mathcal E(s)$, the energy is a concave function of $s$ with

$$0\le\mathcal E(s_2)-\mathcal E(s_1)\le s_2-s_1\qquad(s_2\ge s_1).\tag{7}$$

Setting $s_1=0$ gives the lower bound and the kinetic ceiling in (3). The function $\mathcal E(s)-s$ is concave and non-increasing, and $s$ is a convex function of $\mathbf P$. Their composition $E(\mathbf P)-P^2/2m$ is therefore concave in $\mathbf P$.

The quotient $[\mathcal E(s)-\mathcal E(0)]/s$ does not decrease as $s\to0$ and is at most 1. Its limit $m/m^*$ thus exists and lies between 0 and 1. Concavity in $s$ also gives a ceiling that contains the polaron mass:

$$E(\mathbf P)-E(0)\le\frac{P^2}{2m^*}.\tag{8}$$

**Phonon ceiling.** In the expansion of $Z_\beta(\mathbf P)$ keep those terms in which one line starts first, at $t<\delta$, and ends last, at $t'>\beta-\delta$, with $\beta>2\delta$. All omitted terms are non-negative, so

$$Z_\beta(\mathbf P)\ge\int_0^\delta dt\int_{\beta-\delta}^\beta dt'\int d^3k\,w(k)\,e^{-(t+\beta-t')P^2/2m-\hbar\omega(t'-t)}Z_{t'-t}(\mathbf P-\hbar\mathbf k).$$

Restrict $\mathbf k$ to $|\mathbf P-\hbar\mathbf k|\le\eta$ with $\eta>0$. Equation (6) gives $Z_\tau(\mathbf p')\ge e^{-\tau p'^2/2m}Z_\tau(0)$. Moreover, $\ln Z_\tau(0)$ is convex in $\tau$ and has zero slope at $\tau=0$, because $\langle0|H(0)|0\rangle=0$. Hence $Z_{t'-t}(0)\ge Z_{\beta-2\delta}(0)$, and

$$Z_\beta(\mathbf P)\ge A\,e^{-\beta(\hbar\omega+\eta^2/2m)}Z_{\beta-2\delta}(0),$$

where $A>0$ does not depend on $\beta$. Taking $-\beta^{-1}\ln$ and letting $\beta\to\infty$ gives $E(\mathbf P)\le E(0)+\hbar\omega+\eta^2/2m$. Since $\eta$ is arbitrary, the phonon ceiling follows. The limit $\lambda\to0$ preserves all these inequalities.

## What each route assumes

Both routes assume a parabolic isotropic band, a single electron, a constant phonon frequency, coupling linear in the phonon operators, and convergence of the energies as $\lambda\to0$.

Route 1 needs $v_q=v_{-q}$, so that the interaction is multiplication by a real field. It does not use the dependence of $v_q$ on $q$ beyond this. It assumes that the finite-mode energies converge to $E(\mathbf P)$ as the box and the mode set grow, and that the limit defining $m^*$ exists.

Route 2 works in infinite volume and needs no ground-state vector. It assumes that $w(k)$ is positive and a positive mixture of Gaussians in $\mathbf k$. From this stronger premise it obtains concavity in $P^2$, the existence of the limit defining $m^*$, and the ceiling (8).

## An explicit case: first order in the coupling

Define

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\sqrt{\frac{m}{2\hbar\omega}},\qquad x=\frac{P}{\sqrt{2m\hbar\omega}}<1.$$

Second-order perturbation theory in $V$, with $\lambda\to0$ and wave numbers in units of $\sqrt{2m\omega/\hbar}$, gives

$$E(\mathbf P)=\frac{P^2}{2m}-\frac{\alpha\hbar\omega}{\pi}\int_{-1}^1du\int_0^\infty\frac{dk}{1+k^2-2xku}=\frac{P^2}{2m}-\alpha\hbar\omega\,\frac{\arcsin x}{x}.$$

The $k$ integral follows by joining $u$ and $-u$ into an integral over the whole line, which equals $\pi/\sqrt{1-x^2u^2}$. Since $\arcsin x/x=1+x^2/6+\dots$, the mass ratio to first order is $m/m^*=1-\alpha/6$, in accord with (2).

## AgBr parameters with a cyclotron mass

The compiled values for AgBr listed by Rakita (2019) are $\varepsilon_s=$ 12.5, $\varepsilon_\infty=$ 4.7 and an LO wavenumber of 129.9 cm⁻¹, all at 300 K. They enter here as fixed parameters of the model. The phonon energy is $\hbar\omega=$ 16.1 meV. The cyclotron mass is assumed to be 0.3 electron masses and is identified with $m^*$.

By (2), the band mass of this model is then at most 0.3 electron masses. Because $\alpha$ grows as $\sqrt m$ at fixed permittivities, the coupling constant satisfies $\alpha\le$ 2.11.

Ceiling (8) meets the phonon ceiling at the wave number

$$k_\times=\frac{\sqrt{2m^*\hbar\omega}}{\hbar},$$

which is 0.356 nm⁻¹. At $P/\hbar=$ 0.2 nm⁻¹ the polaron energy lies at most 5.08 meV above $E(0)$, by (8). At 0.5 nm⁻¹ the right side of (8) is 31.7 meV, so the phonon ceiling of 16.1 meV is the tighter bound.